# Koster–Slater scattering: from Born's divergence to the vacancy resistivity: a program that tests the result

```python
"""Koster-Slater scattering by one site of a simple cubic tight-binding lattice.

Result under test: T = U/(1 - U G0), T = -1/G0 for a removed site, and
  resistivity = 3 pi hbar a c rho |T|^2 / (e^2 |M|),  M = int_bottom^EF eps rho(eps) d eps.
Symbols: hopping -t (energies inside functions are in units of t), a lattice
constant, c defect fraction, G0 on-site Green function, rho = -Im G0/pi density of
states per site and spin, n electrons per site (0..2), U on-site defect energy.
U = None stands for a vacancy. Born approximation: |T|^2 replaced by U^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import brentq
from scipy.special import j0, jv


def end_clustered_rule(count):
    """Gauss rule on [0,1] with nodes crowded at both ends (for end singularities)."""
    x, w = np.polynomial.legendre.leggauss(count)
    u = (x + 1) / 2
    return u**3 * (10 - 15*u + 6*u*u), w / 2 * 30 * u**2 * (1 - u)**2


NODE_K, WEIGHT_K = end_clustered_rule(40)
NODE_E, WEIGHT_E = end_clustered_rule(24)


def green_square(z):
    """Square-lattice on-site Green function, upper half plane, by complex AGM."""
    first, second = z, np.sqrt(z - 4) * np.sqrt(z + 4)
    for _ in range(11):
        mean = (first + second) / 2
        root = np.sqrt(first * second)
        root = np.where((root * np.conj(mean)).real < 0, -root, root)
        first, second = mean, root
    return 1 / first


def green_cubic(energy):
    """Simple cubic G0 for an array of energies (real ones mean E + i0)."""
    e = np.atleast_1d(np.asarray(energy, dtype=complex))
    cuts = [np.zeros(e.size)]
    for singular in (4, 0, -4):
        cuts.append(np.arccos(np.clip((singular - e.real) / 2, -1, 1)))
    cuts.append(np.full(e.size, np.pi))
    total = np.zeros(e.size, dtype=complex)
    for low, high in zip(cuts[:-1], cuts[1:]):
        theta = low[:, None] + (high - low)[:, None] * NODE_K
        values = green_square(e[:, None] + 2 * np.cos(theta))
        total += (high - low) * (values @ WEIGHT_K)
    return total / np.pi


def g_at(energy):
    return complex(green_cubic(energy)[0])


def band_integrals(energy):
    """Integrals of rho and of eps*rho from the band bottom to energy."""
    edges = np.minimum([-6.0, -2.0, 2.0, 6.0], energy)
    width = np.diff(edges)
    eps = (edges[:-1, None] + width[:, None] * NODE_E).ravel()
    weight = (width[:, None] * WEIGHT_E).ravel()
    rho = -green_cubic(eps).imag / np.pi
    return weight @ rho, weight @ (eps * rho)


def t_matrix(green, strength):
    return -1 / green if strength is None else strength / (1 - strength * green)


def fermi_energy(filling):
    return brentq(lambda e: 2 * band_integrals(e)[0] - filling, -5.999, 5.999, xtol=1e-9)


hbar, charge, k_boltz = const.hbar, const.e, const.k
hopping_ev, lattice_nm = 1.0, 0.25
lattice_m = lattice_nm * 1e-9
PERCENT = 0.01


def resistivity(energy, strength, born=False):
    """Dilute-limit residual resistivity in micro-ohm cm per atomic percent of defects."""
    green = g_at(energy)
    t_squared = strength**2 if born else abs(t_matrix(green, strength))**2
    rho = -green.imag / np.pi
    moment = abs(band_integrals(energy)[1])
    ohm_m = 3*np.pi*hbar*lattice_m*PERCENT*rho*t_squared / (charge**2 * moment)
    return ohm_m * 1e8


# --- Green function against the time integral of the exact propagator J0(2s)^3
times = np.linspace(0, 1500, 75001)
propagator = j0(2 * times)**3
for energy in (0.7, -3.3, 4.4):
    by_time = -1j * simpson(np.exp(1j * energy * times) * propagator, x=times)
    assert abs(by_time - g_at(energy)) < 5e-5
    # optical theorem with the density of states from the time integral
    for strength in (3.0, None):
        t_val = t_matrix(g_at(energy), strength)
        assert abs(-t_val.imag + by_time.imag * abs(t_val)**2) < 2e-3
    assert abs(g_at(-energy) + np.conj(g_at(energy))) < 1e-7
assert abs(band_integrals(6.0)[0] - 1) < 1e-5

# --- vacancy, finite U and trace formula against inversion of a finite lattice
side, z_test = 10, 0.5 + 2.5j
one = np.eye(side)
ring = -(np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0))
h_full = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
          + np.kron(np.kron(one, one), ring))
h_cut = np.delete(np.delete(h_full, 0, axis=0), 0, axis=1)
inverse_cut = np.linalg.inv(z_test * np.eye(side**3 - 1) - h_cut)
g_test = g_at(z_test)
g_neighbour = (1 - z_test * g_test) / 6
vacancy_formula = g_test + g_neighbour**2 * t_matrix(g_test, None)
vacancy_error = abs(inverse_cut[0, 0] - vacancy_formula)
assert vacancy_error < 3e-4
h_defect = h_full.copy()
h_defect[0, 0] = 3.0
unit = np.zeros(side**3, dtype=complex)
unit[0] = 1
column = np.linalg.solve(z_test * np.eye(side**3) - h_defect, unit)
assert abs(column[0] - (g_test + g_test**2 * t_matrix(g_test, 3.0))) < 3e-4
cosine = 2 * np.cos(2 * np.pi * np.arange(side) / side)
eps_grid = -(cosine[:, None, None] + cosine[None, :, None] + cosine[None, None, :])
trace_change = np.trace(inverse_cut) - np.sum(1 / (z_test - eps_grid))
step = 1e-3
log_slope = (g_at(z_test + step) - g_at(z_test - step)) / (2 * step * g_test)
assert abs(trace_change - log_slope) < 2e-3

# --- velocity sum and full conductivity against a direct energy-shell integral
angle = (np.arange(1500) + 0.5) * np.pi / 1500
for energy in (-4.0, -1.1, 0.0, 2.7):
    cos_z = -(energy / 2 + np.cos(angle)[:, None] + np.cos(angle)[None, :])
    shell = np.mean(2 / np.pi * np.sqrt(np.clip(1 - cos_z**2, 0, None)))
    assert abs(shell / (-band_integrals(energy)[1] / 3) - 1) < 1e-3
    v2_delta = shell * lattice_m**2 * hopping_ev * charge / hbar**2
    for strength in (3.0, None):
        im_t = t_matrix(g_at(energy), strength).imag * hopping_ev * charge
        tau = hbar / (-2 * PERCENT * im_t)
        sigma = 2 * charge**2 * tau * v2_delta / lattice_m**3
        assert abs(resistivity(energy, strength) * 1e-8 * sigma - 1) < 2e-3

# --- decay of a plane wave on lattices with one percent of random defects
shape, modes = (33, 37, 41), (8, 12, 10)
wave_k = [2 * np.pi * m / s for m, s in zip(modes, shape)]
wave_energy = -2 * sum(np.cos(k) for k in wave_k)
grid = np.indices(shape)
site_count = int(np.prod(shape))
plane = np.exp(1j * sum(k * g for k, g in zip(wave_k, grid))) / np.sqrt(site_count)
sample_times = np.array([6.0, 12.0, 18.0, 24.0])


def decay_rates(strength, runs=4):
    """Rates of survival probability and mean velocity, by Chebyshev evolution."""
    half_width = 6.05 if strength is None else 6.05 + strength
    order = int(half_width * sample_times[-1]) + 30
    bessel = jv(np.arange(order)[:, None], half_width * sample_times[None, :])
    amplitude, velocity = np.zeros(4, dtype=complex), np.zeros(4)
    for seed in range(runs):
        chosen = np.random.default_rng(seed).choice(
            site_count, round(PERCENT * site_count), replace=False)
        defect = np.zeros(site_count)
        defect[chosen] = 1
        defect = defect.reshape(shape)

        def apply_h(psi):
            out = np.roll(psi, 1, axis=0)
            out += np.roll(psi, -1, axis=0)
            for axis in (1, 2):
                out += np.roll(psi, 1, axis=axis)
                out += np.roll(psi, -1, axis=axis)
            if strength is None:
                return -out * (1 - defect)
            return strength * defect * psi - out

        old = plane * (1 - defect) if strength is None else plane.copy()
        new = apply_h(old) / half_width
        states = [bessel[0, i] * old - 2j * bessel[1, i] * new for i in range(4)]
        for m in range(2, order):
            old, new = new, 2 / half_width * apply_h(new) - old
            phase = 2 * (-1j)**(m % 4)
            for i in range(4):
                if m < half_width * sample_times[i] + 30:
                    states[i] += phase * bessel[m, i] * new
        for i, psi in enumerate(states):
            amplitude[i] += np.vdot(plane, psi) / runs
            velocity[i] += 2 * np.vdot(psi, np.roll(psi, -1, axis=0)).imag / runs
    survival = -np.polyfit(sample_times, np.log(abs(amplitude)**2), 1)[0]
    return survival, -np.polyfit(sample_times, np.log(velocity), 1)[0]


decay_report = []
g_wave = g_at(wave_energy)
for name, strength in (("vacancy", None), ("U=3t", 3.0)):
    predicted = -2 * PERCENT * t_matrix(g_wave, strength).imag
    survival_rate, velocity_rate = decay_rates(strength)
    decay_report.append((name, predicted, survival_rate, velocity_rate))
    assert abs(survival_rate / predicted - 1) < 0.12   # finite lattice, finite c
    assert abs(velocity_rate / predicted - 1) < 0.15   # larger sampling noise
born_rate = 2 * PERCENT * 9 * (-g_wave.imag)
assert born_rate > 1.5 * decay_report[1][2]

# --- worked example
defect_u = 3.0
print(f"hopping t = {hopping_ev:.2f} eV, lattice constant a = {lattice_nm:.2f} nm")
print(f"band width 12t = {12*hopping_ev:.1f} eV, defect U = {defect_u*hopping_ev:.1f} eV")
print("G0 in 1/eV, vacancy T in eV:")
for energy in (-4.0, -2.0, 0.0, 2.0, 4.0):
    g = g_at(energy)
    tv = t_matrix(g, None)
    print(f" E={energy*hopping_ev:+.1f} eV G0={g.real/hopping_ev:+.4f}{g.imag/hopping_ev:+.4f}i"
          f" T={tv.real*hopping_ev:+.3f}{tv.imag*hopping_ev:+.3f}i")
print("resistivity in micro-ohm cm per at.%, U = 3 eV:")
print(" n     E_F(eV)  vacancy  T-matrix  Born    T/Born")
fermi = {}
ratios = []
for n in (0.1, 0.25, 0.5, 0.75, 1.0, 1.25, 1.5, 1.75, 1.9):
    ef = fermi[n] = fermi_energy(n)
    vac, full = resistivity(ef, None), resistivity(ef, defect_u)
    born = resistivity(ef, defect_u, born=True)
    ratios.append(full / born)
    print(f" {n:.2f}  {ef*hopping_ev:+.3f}  {vac:7.3f}  {full:7.3f}  {born:8.3f}  {full/born:.3f}")
assert ratios[0] < 1 < ratios[-1]
assert abs(resistivity(fermi[0.5], None) / resistivity(fermi[1.5], None) - 1) < 1e-4
crossing = brentq(lambda e: abs(1 - defect_u * g_at(e)) - 1, 2.0, 5.9)
print(f"T-matrix = Born at E_F = {crossing*hopping_ev:.3f} eV,"
      f" n = {2*band_integrals(crossing)[0]:.3f}")
print("half filling, micro-ohm cm per at.%:")
for u in (0.3, 1.0, 3.0, 10.0, 100.0):
    print(f" U={u*hopping_ev:5.1f} eV  T-matrix {resistivity(0.0, u):.4f}"
          f"  Born {resistivity(0.0, u, born=True):.4g}")
vac_half = resistivity(0.0, None)
print(f" vacancy {vac_half:.4f}")
assert abs(resistivity(0.0, 1000.0) / vac_half - 1) < 1e-3

print(f"plane-wave test: E = {wave_energy:.3f} t, c = {PERCENT:.2f}, rates in t/hbar")
for name, predicted, survival_rate, velocity_rate in decay_report:
    print(f" {name}: T-matrix {predicted:.4f}, survival {survival_rate:.4f},"
          f" velocity {velocity_rate:.4f}")
print(f" U=3t: Born {born_rate:.4f}")
print(f"site-deletion test: error {vacancy_error:.1e} /t")

fraction = 1e-4
g_half = g_at(0.0)
rho_half = -g_half.imag / np.pi
moment_half = abs(band_integrals(0.0)[1])
width_ev = -2 * fraction * t_matrix(g_half, None).imag * hopping_ev
lifetime = hbar / (width_ev * charge)
speed = lattice_m*hopping_ev*charge/hbar * np.sqrt(moment_half / rho_half)
path = speed * lifetime
print(f"n=1, vacancy fraction {fraction:.0e}: resistivity {vac_half*fraction/PERCENT:.4f}"
      " micro-ohm cm")
print(f" density of states {rho_half/hopping_ev:.4f} /eV, |M| {moment_half*hopping_ev:.4f} eV")
print(f" hbar/tau {width_ev*1e3:.4f} meV, tau {lifetime*1e12:.3f} ps")
print(f" rms speed {speed:.3e} m/s, mean free path {path*1e9:.0f} nm")

print("neglected: vacancy neutrality needs Delta N = -n")
for n in (0.25, 0.5, 1.0):
    phase_size = np.angle(-g_at(fermi[n]))
    displaced = -2 * phase_size / np.pi
    neutral_ratio = np.sin(np.pi * n / 2)**2 / np.sin(phase_size)**2
    print(f" n={n:.2f}: Delta N = {displaced:.3f}, neutral s-wave/model = {neutral_ratio:.3f}")
    if n == 1.0:
        assert abs(displaced + 1) < 1e-5


def transport_strength(phase_s, phase_p):
    """Momentum-loss average of |f|^2 for free-electron s and p waves."""
    def integrand(x):
        f = (np.exp(1j*phase_s)*np.sin(phase_s)
             + 3*x*np.exp(1j*phase_p)*np.sin(phase_p))
        return abs(f)**2 * (1 - x) / 2
    return quad(integrand, -1, 1)[0]


shared = transport_strength(np.pi/4, np.pi/12) / transport_strength(np.pi/2, 0.0)
print(f" n=1, half the Friedel phase in p waves: factor {shared:.3f} (free-electron)")

thermal = k_boltz * 300 / charge / hopping_ev
x_grid = np.arange(-14, 15)
fermi_weight = 1 / (4 * np.cosh(x_grid / 2)**2)
mean_sigma = sum(w / resistivity(thermal * x, None) for x, w in zip(x_grid, fermi_weight))
print(f" thermal smearing at 300 K: conductivity change {mean_sigma*vac_half-1:+.1e}")

coupling, debye = 0.13, 340.0   # rough copper-like values, inputs


def phonon_shape(temperature):
    """Bloch-Grueneisen temperature dependence."""
    top = min(debye / temperature, 60.0)
    area = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)), 1e-9, top)[0]
    return (temperature / debye)**5 * area


phonon_ev = 2 * np.pi * coupling * k_boltz * 300 / charge
ratio_warm = phonon_ev / width_ev
ratio_cold = ratio_warm * phonon_shape(4.2) / phonon_shape(300.0)
print(f" phonons (high-temperature law, rough coupling {coupling}, Debye {debye:.0f} K): hbar/tau"
      f" {phonon_ev*1e3:.1f} meV at 300 K")
print(f" phonon/vacancy rate: {ratio_warm:.1f} at 300 K, {ratio_cold:.1e} at 4.2 K")
print(f" randomly placed vacancies with an adjacent vacancy: {1-(1-fraction)**6:.1e}; a/path {lattice_m/path:.1e}")
print("all assertions hold")
```

It prints:

```
hopping t = 1.00 eV, lattice constant a = 0.25 nm
band width 12t = 12.0 eV, defect U = 3.0 eV
G0 in 1/eV, vacancy T in eV:
 E=-4.0 eV G0=-0.2811-0.1520i T=+2.753-1.489i
 E=-2.0 eV G0=-0.3214-0.4546i T=+1.037-1.467i
 E=+0.0 eV G0=+0.0000-0.4482i T=-0.000-2.231i
 E=+2.0 eV G0=+0.3214-0.4546i T=-1.037-1.467i
 E=+4.0 eV G0=+0.2811-0.1520i T=-2.753-1.489i
resistivity in micro-ohm cm per at.%, U = 3 eV:
 n     E_F(eV)  vacancy  T-matrix  Born    T/Born
 0.10  -4.145   18.478    4.585    16.297  0.281
 0.25  -2.894    9.941    3.224    13.398  0.241
 0.50  -1.746    7.188    3.588    16.028  0.224
 0.75  -0.875    6.989    3.883    13.150  0.295
 1.00  +0.000    6.858    4.416    12.399  0.356
 1.25  +0.875    6.989    5.534    13.150  0.421
 1.50  +1.746    7.188    8.045    16.028  0.502
 1.75  +2.894    9.941   24.828    13.398  1.853
 1.90  +4.145   18.478   77.671    16.297  4.766
T-matrix = Born at E_F = 2.274 eV, n = 1.638
half filling, micro-ohm cm per at.%:
 U=  0.3 eV  T-matrix 0.1218  Born 0.124
 U=  1.0 eV  T-matrix 1.1472  Born 1.378
 U=  3.0 eV  T-matrix 4.4156  Born 12.4
 U= 10.0 eV  T-matrix 6.5325  Born 137.8
 U=100.0 eV  T-matrix 6.8542  Born 1.378e+04
 vacancy 6.8577
plane-wave test: E = 0.729 t, c = 0.01, rates in t/hbar
 vacancy: T-matrix 0.0435, survival 0.0436, velocity 0.0434
 U=3t: T-matrix 0.0331, survival 0.0329, velocity 0.0326
 U=3t: Born 0.0808
site-deletion test: error 2.0e-06 /t
n=1, vacancy fraction 1e-04: resistivity 0.0686 micro-ohm cm
 density of states 0.1427 /eV, |M| 1.0024 eV
 hbar/tau 0.4462 meV, tau 1.475 ps
 rms speed 1.007e+06 m/s, mean free path 1485 nm
neglected: vacancy neutrality needs Delta N = -n
 n=0.25: Delta N = -0.432, neutral s-wave/model = 0.372
 n=0.50: Delta N = -0.728, neutral s-wave/model = 0.604
 n=1.00: Delta N = -1.000, neutral s-wave/model = 1.000
 n=1, half the Friedel phase in p waves: factor 0.384 (free-electron)
 thermal smearing at 300 K: conductivity change -5.7e-05
 phonons (high-temperature law, rough coupling 0.13, Debye 340 K): hbar/tau 21.1 meV at 300 K
 phonon/vacancy rate: 47.3 at 300 K, 8.2e-06 at 4.2 K
 randomly placed vacancies with an adjacent vacancy: 6.0e-04; a/path 1.7e-04
all assertions hold
```
